Frumkin peak of underpotential deposition and its critical interaction

SYSTEM, CONVENTIONS AND RESULT

I treat a model copper monolayer that deposits from Cu²⁺ onto the liner metal of a chip interconnect. Deposition stops at one monolayer, and each adatom takes up z electrons.

E is the electrode potential against a fixed reference. E₀ is a constant that contains the fixed ion activity. θ is the fraction of filled sites, and Γ is the amount of sites per area. The sweep runs towards negative potential, dE/dt = −v with v > 0. The current density j counts the deposition of the monolayer, positive for deposition, without the charging of the double layer. The coverage stays in equilibrium with E throughout.

The Frumkin isotherm reads

θ/(1−θ) · exp(gθ) = exp[−zF(E−E₀)/(RT)].   (1)

Here g > 0 means repulsion between adatoms and g < 0 means attraction. I use the dimensionless drive

y = −zF(E−E₀)/(RT) − g/2,   (2)

which grows during the sweep. The logarithm of (1) then becomes

y = ln[θ/(1−θ)] + g(θ−½).   (3)

I want to show three things.

(a) For g > −4 the peak current density is j_p = z²F²Γv/[RT(4+g)]. It occurs at θ = ½, at the potential E_p = E₀ − gRT/(2zF).

(b) For g = 0 the full width at half height is 2 ln(3+2√2) · RT/(zF) = 3.53 RT/(zF).

(c) g = −4 is the critical interaction. The coverage is continuous in E at g = −4, with infinite slope at θ = ½, and it jumps in a first-order transition for every g < −4.

One step serves both derivations. Faraday's law gives j = zFΓ dθ/dt, and (2) gives dy/dt = zFv/(RT). Therefore

j = [z²F²Γv/(RT)] · dθ/dy.   (4)

What remains is to find dθ/dy.

DERIVATION 1: SLOPE OF THE ISOTHERM AND EQUAL AREAS

Peak. I differentiate (3):

dy/dθ = 1/[θ(1−θ)] + g.   (5)

Since θ(1−θ) = ¼ − (θ−½)² ≤ ¼, the slope obeys dy/dθ ≥ 4+g, with equality at θ = ½. For g > −4 the slope is positive, and y runs from −∞ to +∞ as θ runs from 0 to 1. Each potential therefore has one coverage. The largest value of dθ/dy is 1/(4+g), and (4) gives j_p. At θ = ½ equation (3) gives y = 0, and (2) turns this into E_p. This proves (a).

Width. At half height dy/dθ is twice its minimum, so 1/[θ(1−θ)] + g = 2(4+g), or θ(1−θ) = 1/(8+g). The two solutions are

θ± = (1±s)/2,   s = √[(4+g)/(8+g)].

I insert both in (3) and subtract. The width on the y axis is

w = 2 ln[(1+s)/(1−s)] + gs.   (6)

By (2), the width in potential is w·RT/(zF). For g = 0, s = 1/√2 and

(1+s)/(1−s) = (√2+1)/(√2−1) = (√2+1)² = 3+2√2.

This proves (b), and (6) extends it to all g > −4.

Critical interaction. At g = −4 the slope (5) vanishes at θ = ½ and is positive at every other coverage. So y still increases strictly with θ, and θ is a continuous function of E with infinite slope at y = 0.

For g < −4 the slope is negative where θ(1−θ) > 1/|g|, an interval around θ = ½. A uniform layer is unstable there, because its chemical potential falls as atoms are added. Up to a constant, that chemical potential is RT·y(θ). Two phases with coverages θ₁ < θ₂ coexist at a drive y_c if they have equal chemical potential and equal grand potential per site:

y(θ₁) = y(θ₂) = y_c,   ∫ from θ₁ to θ₂ of [y(θ) − y_c] dθ = 0.

By (3), y(θ) changes sign when θ is replaced by 1−θ. So y_c = 0 with θ₁ = 1−θ₂ meets both conditions. There is no second solution on the outer, stable branches: the derivative of the area with respect to y_c is −(θ₂−θ₁), which is negative, so the area vanishes once.

With m = θ₂−θ₁, that is θ₂ = (1+m)/2, the condition y = 0 becomes 2 artanh m = |g|m/2, or

m = tanh(|g|m/4).   (7)

The ratio (artanh m)/m rises from 1 to ∞ as m goes from 0 to 1. A positive root therefore exists if and only if |g|/4 > 1, and it is single. The coverage jumps by m at y = 0, and m tends to 0 as g approaches −4 from below. This proves (c).

DERIVATION 2: COUNTING STATES AND NUMBER FLUCTUATIONS

Here I start from a lattice of M equal sites and do not presuppose (1). N atoms occupy the lattice, at most one per site. Every pair interacts equally, with total energy gkT·N²/(2M). Transferring one ion and z electrons to an empty lattice costs the free energy zF(E−E₀)/N_A, where N_A is the Avogadro constant. The number of arrangements is the binomial coefficient C(M,N). With y from (2), and up to a factor independent of N, the statistical weight is

P(N) ∝ C(M,N) · exp[−g(N−M/2)²/(2M) + yN].   (8)

Link to the isotherm. At the most probable N the ratio P(N+1)/P(N) passes through 1. For M → ∞ with θ = N/M this condition is

[(1−θ)/θ] · exp[y − g(θ−½)] = 1,

which is (3). The g of the lattice is thus the g of the isotherm.

Current as fluctuation. Let Z be the sum of the right side of (8) over N. Then ⟨N⟩ = ∂ln Z/∂y, and a second derivative gives

d⟨N⟩/dy = ⟨N²⟩ − ⟨N⟩² = Var N.

Since the mean coverage is ⟨N⟩/M, (4) becomes

j = [z²F²Γv/(RT)] · (Var N)/M.   (9)

Peak. For large M, Stirling's formula gives −ln P(N) = Mφ(θ) to leading order, up to a constant, with

φ(θ) = θ ln θ + (1−θ) ln(1−θ) + ½g(θ−½)² − yθ.

Its curvature is φ″ = 1/[θ(1−θ)] + g ≥ 4+g. For g > −4 the function is strictly convex and has a single minimum, around which the weight concentrates.

At y = 0 the weight (8) is symmetric under N → M−N, so the minimum lies at N = M/2. There Stirling's formula gives ln C(M,N) = constant − 2(N−M/2)²/M for deviations of order √M. Together with the interaction term,

P(N) ∝ exp[−(4+g)(N−M/2)²/(2M)].

This Gaussian has Var N = M/(4+g). At any other y the same expansion about the minimum gives (Var N)/M = 1/φ″ < 1/(4+g). The peak is therefore at y = 0, and (9) yields (a).

I check the limit by summing (8) directly at y = 0 and an assumed g = −2, where 1/(4+g) = 0.500. For M = 200 the sum gives (Var N)/M = 0.49511, and for M = 400 it gives 0.49753. Removing the term proportional to 1/M from these two values leaves 0.49994.

Width. For g = 0 the sites are independent. Each is filled with probability p = 1/(1+e^(−y)), and N is binomially distributed:

(Var N)/M = p(1−p) = 1/[4 cosh²(y/2)].

Half height means cosh²(y/2) = 2, so y = ±2 arcosh √2 = ±2 ln(1+√2). The width is 4 ln(1+√2) = 2 ln(3+2√2), which is (b).

Critical interaction. At g = −4, φ″ vanishes at θ = ½ and is positive elsewhere. So φ is still strictly convex, its minimum moves continuously with y, and there is no jump. At y = 0 its curvature is zero, which makes the slope dθ/dy infinite in the limit M → ∞.

For g < −4 and y = 0, φ is symmetric about θ = ½ and has a local maximum there, since φ″(½) = 4+g < 0. Its slope φ′ goes to −∞ at θ → 0 and to +∞ at θ → 1. Because φ″ changes sign twice, φ′ has at most three zeros. Hence φ has two minima of equal depth, at θ = (1±m)/2, and φ′ = 0 there is condition (7).

A small y tilts φ by −yθ. To first order in y, the exponential factor that favours the denser state is exp(Mym). For M → ∞ it tends to ∞ for y > 0 and to 0 for y < 0. The mean coverage therefore jumps by m as y passes zero, which is (c).

NUMBERS FOR THE MODEL LAYER

I take T = 298 K and v = 1 mV/s as given, and assume z = 2 and Γ = 2.5 × 10⁻⁹ mol/cm². The unit of width is RT/(zF) = 12.8 mV. For three assumed nonzero interactions and for g = 0, (a) and (6) give:

g = −3: j_p = 0.376 A/m², width 7.49 mV, E_p − E₀ = 19.3 mV
g = −2: j_p = 0.188 A/m², width 19.0 mV, E_p − E₀ = 12.8 mV
g = 0: j_p = 0.0939 A/m², width 45.3 mV, E_p = E₀
g = 2: j_p = 0.0626 A/m², width 72.9 mV, E_p − E₀ = −12.8 mV

The area under each peak, divided by v, is the charge zFΓ = 4.82 C/m², because θ goes from 0 to 1 in each case.

The interaction shifts the energy of an adatom by gkT between the empty and the full layer. The critical value g = −4 thus corresponds to a lowering by 4kT = 103 meV per atom. For an assumed g = −5, beyond the critical value, (7) gives m = 0.710: the coverage jumps from 0.145 to 0.855 at one potential.

WHAT EACH ROUTE ASSUMES

Both routes assume equilibrium at every moment of the sweep, constant T, v, z, Γ, g and E₀, and Faraday's law for the monolayer current. For g < −4, equilibrium includes the passage to the state of lower grand potential without delay.

Derivation 1 takes the isotherm (1) as its premise and needs no picture of the sites or of the forces between adatoms. For the transition it adds the conditions of phase coexistence, with a boundary free energy that vanishes per site in a large layer.

Derivation 2 takes a microscopic model as its premise: equal sites, at most one atom on each, the same coupling for every pair, and reservoirs of ions and electrons at fixed chemical potential. It needs the limit M → ∞ for the peak at g ≠ 0 and for the jump. The width at g = 0 holds for every M, since independent sites give the same (Var N)/M at any lattice size. The isotherm is a consequence here, and the peak current measures the number fluctuations of the layer.